# Strain in an ellipsoidal quantum dot from its depolarization tensor: test program

```python
"""Result under test: a dot with dilational misfit e0 in an infinite isotropic
medium of the same elastic constants has the total strain
    strain_ij = e0 * (1 + nu)/(1 - nu) * N_ij,
N = magnetostatic depolarization tensor of the dot shape (H = -N M).
N is uniform inside an ellipsoid; for other shapes it depends on position.
Symbols: lam, mu = Lame constants, nu = Poisson ratio, semi = semi-axes (nm),
c11, c12, c44 = cubic stiffnesses (GPa).
The elastic side is built from Kelvin's point-force solution and knows
nothing of N; the magnetic side is built from surface charges."""
import numpy as np
from scipy.integrate import quad


def sphere_grid(n_theta, n_phi):
    """Unit vectors and weights (sum 4 pi)."""
    cosine, weight = np.polynomial.legendre.leggauss(n_theta)
    phi = 2 * np.pi * (np.arange(n_phi) + 0.5) / n_phi
    c, p = np.meshgrid(cosine, phi, indexing="ij")
    s = np.sqrt(1 - c**2)
    unit = np.stack([s * np.cos(p), s * np.sin(p), c], axis=-1).reshape(-1, 3)
    return unit, np.repeat(weight, n_phi) * 2 * np.pi / n_phi


def ellipsoid_surface(semi):
    """Surface points and outward vector areas."""
    unit, weight = sphere_grid(160, 320)
    return unit * semi, np.prod(semi) * unit / semi * weight[:, None]


def box_surface(half, n=120):
    node, weight = np.polynomial.legendre.leggauss(n)
    s, t = np.meshgrid(node, node, indexing="ij")
    w = np.outer(weight, weight).ravel()
    points, areas = [], []
    for axis in range(3):
        b, c = (axis + 1) % 3, (axis + 2) % 3
        for sign in (-1.0, 1.0):
            x = np.zeros((n * n, 3))
            area = np.zeros((n * n, 3))
            x[:, axis] = sign * half[axis]
            x[:, b] = half[b] * s.ravel()
            x[:, c] = half[c] * t.ravel()
            area[:, axis] = sign * half[b] * half[c] * w
            points.append(x)
            areas.append(area)
    return np.concatenate(points), np.concatenate(areas)


def kelvin_displacement(x, surface, lam, mu):
    """Displacement for unit misfit: interface forces (3 lam + 2 mu) n dS."""
    points, areas = surface
    nu = lam / (2 * (lam + mu))
    r = x - points
    dist = np.sqrt(np.sum(r**2, axis=1))[:, None]
    along = np.sum(r * areas, axis=1)[:, None]
    kernel = ((3 - 4 * nu) * areas + r * along / dist**2) / dist
    return (3 * lam + 2 * mu) * kernel.sum(axis=0) / (16 * np.pi * mu * (1 - nu))


def gradient(field, x, h=1e-3):
    """Matrix d field_i / d x_j by central differences."""
    x = np.asarray(x, float)
    return np.stack([(field(x + h * e) - field(x - h * e)) / (2 * h)
                     for e in np.eye(3)], axis=-1)


def charge_depolarization(x, surface):
    """N_ij = -H_i for unit magnetization along j, from surface charges."""
    points, areas = surface
    r = np.asarray(x, float) - points
    dist = np.sqrt(np.sum(r**2, axis=1))[:, None]
    return -(r / dist**3).T @ areas / (4 * np.pi)


def integral_depolarization(semi):
    """N_i of an ellipsoid from the one-dimensional integral."""
    a = np.asarray(semi, float) / max(semi)
    values = []
    for ai in a:
        # s = v^2/(1-v)^2 maps the half line to (0, 1)
        def integrand(v, ai=ai):
            s = (v / (1 - v))**2
            jac = 2 * v / (1 - v)**3
            return jac / ((s + ai**2) * np.sqrt(np.prod(s + a**2)))
        values.append(np.prod(a) / 2 * quad(integrand, 0, 1, limit=400)[0])
    return np.array(values)


def oblate_nz(a, c):
    q = np.sqrt(a * a - c * c)
    return a * a / q**2 * (1 - c / q * np.arctan(q / c))


def cubic_dot_strain(semi, matrix, dot, misfit, n_theta=80, n_phi=80):
    """Normal total strains of an ellipsoidal dot, cubic axes along its axes,
    with its own stiffness; plane-wave elastic response averaged over angle."""
    unit, weight = sphere_grid(n_theta, n_phi)
    k = unit / semi
    k /= np.sqrt(np.sum(k**2, axis=1))[:, None]
    c11, c12, c44 = matrix
    eye = np.eye(3)
    acoustic = (c44 * eye + (c12 + c44) * k[:, :, None] * k[:, None, :]
                + (c11 - c12 - 2 * c44) * eye * (k**2)[:, :, None])
    green = np.linalg.inv(acoustic)
    response = np.einsum("mi,mij,mj->ij", k * weight[:, None], green, k)
    response /= 4 * np.pi
    stiff_matrix = c12 + (c11 - c12) * eye
    stiff_dot = dot[1] + (dot[0] - dot[1]) * eye
    left = eye - response @ (stiff_matrix - stiff_dot)
    return np.linalg.solve(left, response @ stiff_dot @ np.full(3, misfit))


def surface_image(x, depth, nu):
    """Extra displacement caused by a free surface z = 0 (solid in z > 0) when
    a centre of dilatation u = R/R^3 sits at the given depth."""
    r = x + np.array([0, 0, depth])
    d = np.sqrt(r @ r)
    m = 3 - 4 * nu
    up = np.array([0, 0, 1.0])
    return (m * r / d**3 - 6 * x[2] * r[2] * r / d**5
            - 2 * up * (m * r[2] - x[2]) / d**3)


# ---------- inputs of the worked example (rough typical values) ----------
misfit = 0.07
semi = np.array([10.0, 10.0, 2.5])
gaas = (119.0, 54.0, 60.0)
inas = (83.0, 45.0, 40.0)
surface_depth = 30.0
indium_fraction = 0.7
expansion_difference = 1.2e-6
cooling = 470.0
lam, mu = gaas[1], (gaas[0] - gaas[1]) / 2
nu = lam / (2 * (lam + mu))
factor = (1 + nu) / (1 - nu)

# ---------- test 1: triaxial ellipsoid, inside and outside ----------
tri = np.array([10.0, 7.0, 3.0])
tri_surface = ellipsoid_surface(tri)
tri_n = integral_depolarization(tri)
unit, weight = sphere_grid(120, 120)
ray = (unit / tri)**2
ray_n = (weight[:, None] * ray / ray.sum(axis=1)[:, None]).sum(axis=0) / (4 * np.pi)
assert np.allclose(ray_n, tri_n, atol=1e-7)
worst_inside = 0.0
for l_test, m_test in ((lam, mu), (10.0, 40.0)):
    nu_test = l_test / (2 * (l_test + m_test))
    f_test = (1 + nu_test) / (1 - nu_test)
    for point in ([0.0, 0.0, 0.0], [3.0, 2.0, 0.8]):
        grad = gradient(lambda x: kelvin_displacement(
            x, tri_surface, l_test, m_test), point)
        error = np.abs(grad - f_test * np.diag(tri_n)).max()
        worst_inside = max(worst_inside, error)
        elastic_trace = np.trace(grad) - 3
        expected = -2 * (1 - 2 * nu_test) / (1 - nu_test)
        assert abs(elastic_trace - expected) < 1e-5
        assert np.allclose(charge_depolarization(point, tri_surface),
                           np.diag(tri_n), atol=1e-6)
assert worst_inside < 1e-5
outside = [4.0, 3.0, 6.0]
grad_out = gradient(lambda x: kelvin_displacement(x, tri_surface, lam, mu), outside)
n_out = charge_depolarization(outside, tri_surface)
error_out = np.abs(grad_out - factor * n_out).max()
assert error_out < 1e-5 and abs(np.trace(grad_out)) < 1e-5
assert np.abs(n_out).max() > 0.01

# ---------- test 2: box of the example's volume, strain not uniform ----------
half = semi * (np.pi / 6)**(1 / 3)
box = box_surface(half)
box_points = ([0.0, 0.0, 0.0], [5.0, 4.0, 0.8])
box_zz, error_box = [], 0.0
for point in box_points:
    grad = gradient(lambda x: kelvin_displacement(x, box, lam, mu), point)
    error_box = max(error_box, np.abs(
        grad - factor * charge_depolarization(point, box)).max())
    assert abs(np.trace(grad) - factor) < 1e-5
    box_zz.append(misfit * grad[2, 2])
assert error_box < 1e-5
assert abs(box_zz[0] - box_zz[1]) > 1e-4

# ---------- test 3: closed form, sphere and film limits ----------
n_dot = integral_depolarization(semi)
assert abs(n_dot[2] - oblate_nz(semi[0], semi[2])) < 1e-7
assert abs(n_dot.sum() - 1) < 1e-7
assert np.allclose(integral_depolarization([1, 1, 1]), 1 / 3, atol=1e-8)
film_zz = misfit * (1 + 2 * gaas[1] / gaas[0])   # from zero normal stress
flat_zz = misfit * factor * oblate_nz(1.0, 1e-3)
assert abs(flat_zz / film_zz - 1) < 2e-3         # edge term of order c/a

# ---------- test 4: tools used for sizing the neglected effects ----------
iso = (gaas[0], gaas[1], mu)
total = misfit * factor * n_dot
assert np.allclose(cubic_dot_strain(semi, iso, iso, misfit), total, atol=1e-8)
bulk_dot = (inas[0] + 2 * inas[1]) / 3
ball = cubic_dot_strain(np.ones(3), iso, inas, misfit)
assert np.allclose(ball, misfit * 3 * bulk_dot / (3 * bulk_dot + 4 * mu), atol=1e-8)
thin = cubic_dot_strain(np.array([1, 1, 0.01]), gaas, gaas, misfit, 800, 32)
assert abs(thin[2] / film_zz - 1) < 0.03         # edge term of order c/a


def half_space(x):
    r = x - np.array([0, 0, 1.0])
    return r / np.sqrt(r @ r)**3 + surface_image(x, 1.0, nu)


def stress_half_space(x):
    g = gradient(half_space, x)
    return lam / mu * np.trace(g) * np.eye(3) + g + g.T


traction = stress_half_space(np.array([0.7, 0.4, 0.0]))[2]
assert np.abs(traction).max() < 1e-4
inner, step = np.array([0.9, 0.5, 1.7]), 1e-3
force = sum((stress_half_space(inner + step * e)
             - stress_half_space(inner - step * e)) @ e / (2 * step)
            for e in np.eye(3))
assert np.abs(force).max() < 5e-3

# ---------- worked example ----------
elastic = total - misfit
stress = lam * elastic.sum() + 2 * mu * elastic
dot_grad = gradient(lambda x: kelvin_displacement(
    x, ellipsoid_surface(semi), lam, mu), [2.0, 1.0, 0.3])
assert np.allclose(misfit * dot_grad, np.diag(total), atol=1e-6)
cubic = cubic_dot_strain(semi, gaas, gaas, misfit)
soft = cubic_dot_strain(semi, gaas, inas, misfit)
soft_fine = cubic_dot_strain(semi, gaas, inas, misfit, 160, 160)
shift = np.abs(soft_fine - soft).max()
assert shift < 1e-6
strength = misfit * factor * np.prod(semi) / 3   # volume/(4 pi) times A
image = strength * gradient(lambda x: surface_image(x, surface_depth, nu),
                            [0, 0, surface_depth])
thermal = expansion_difference * cooling


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (rough typical values, InAs dot in GaAs)")
show("misfit e0", 100 * misfit, "%", 2)
print("semi-axes x, y, z:", *semi, "nm")
print("GaAs C11, C12, C44:", *gaas, "GPa")
print("InAs C11, C12, C44:", *inas, "GPa")
show("isotropic model lambda", lam, "GPa", 1)
show("isotropic model mu", mu, "GPa", 1)
show("Poisson ratio nu", nu)
print("RESULTS OF THE ISOTROPIC MATCHED MODEL")
show("factor (1+nu)/(1-nu)", factor)
show("N_xx = N_yy", n_dot[0])
show("N_zz", n_dot[2])
show("total strain xx", 100 * total[0], "%", 3)
show("total strain zz", 100 * total[2], "%", 3)
show("total dilatation", 100 * total.sum(), "%", 3)
show("elastic strain xx", 100 * elastic[0], "%", 3)
show("elastic strain zz", 100 * elastic[2], "%", 3)
show("elastic dilatation", 100 * elastic.sum(), "%", 3)
show("stress xx", stress[0], "GPa", 3)
show("stress zz", stress[2], "GPa", 3)
show("sphere, total strain each axis", 100 * misfit * factor / 3, "%", 3)
show("film, total strain zz", 100 * film_zz, "%", 3)
print("TESTS (unit misfit, largest error in displacement gradient)")
print("triaxial test semi-axes:", *tri, "nm")
print("its N_xx, N_yy, N_zz:", *[f"{v:.4f}" for v in tri_n])
print(f"inside ellipsoid: {worst_inside:.1e}")
print(f"outside ellipsoid: {error_out:.1e}")
print(f"inside box: {error_box:.1e}")
print("NEGLECTED EFFECTS")
show("cubic GaAs everywhere, total xx", 100 * cubic[0], "%", 3)
show("cubic GaAs everywhere, total zz", 100 * cubic[2], "%", 3)
show("cubic, InAs stiffness in dot, total xx", 100 * soft[0], "%", 3)
show("cubic, InAs stiffness in dot, total zz", 100 * soft[2], "%", 3)
print(f"shift on doubling the angular mesh: {100 * shift:.1e} %")
show("free surface above dot centre", surface_depth, "nm", 1)
show("its extra strain xx at centre", 100 * image[0, 0], "%", 4)
show("its extra strain zz at centre", 100 * image[2, 2], "%", 4)
print("box half-edges:", *[f"{v:.2f}" for v in half], "nm")
show("box, total zz at centre", 100 * box_zz[0], "%", 3)
show("box, total zz at (5, 4, 0.8) nm", 100 * box_zz[1], "%", 3)
show("indium fraction if intermixed", indium_fraction, "", 2)
show("total zz then (misfit linear in it)", 100 * indium_fraction * total[2], "%", 3)
print(f"expansion difference: {expansion_difference:.1e} 1/K")
show("cooling from growth", cooling, "K", 0)
show("thermal change of misfit", 100 * thermal, "%", 3)
show("misfit if referred to dot lattice", 100 * misfit / (1 + misfit), "%", 3)
print("PASS")
```

Running it gives:

```
INPUTS (rough typical values, InAs dot in GaAs)
misfit e0: 7.00 %
semi-axes x, y, z: 10.0 10.0 2.5 nm
GaAs C11, C12, C44: 119.0 54.0 60.0 GPa
InAs C11, C12, C44: 83.0 45.0 40.0 GPa
isotropic model lambda: 54.0 GPa
isotropic model mu: 32.5 GPa
Poisson ratio nu: 0.3121
RESULTS OF THE ISOTROPIC MATCHED MODEL
factor (1+nu)/(1-nu): 1.9076
N_xx = N_yy: 0.1482
N_zz: 0.7036
total strain xx: 1.979 %
total strain zz: 9.396 %
total dilatation: 13.353 %
elastic strain xx: -5.021 %
elastic strain zz: 2.396 %
elastic dilatation: -7.647 %
stress xx: -7.393 GPa
stress zz: -2.572 GPa
sphere, total strain each axis: 4.451 %
film, total strain zz: 13.353 %
TESTS (unit misfit, largest error in displacement gradient)
triaxial test semi-axes: 10.0 7.0 3.0 nm
its N_xx, N_yy, N_zz: 0.1486 0.2394 0.6121
inside ellipsoid: 1.1e-10
outside ellipsoid: 2.6e-09
inside box: 9.1e-09
NEGLECTED EFFECTS
cubic GaAs everywhere, total xx: 1.442 %
cubic GaAs everywhere, total zz: 9.296 %
cubic, InAs stiffness in dot, total xx: 0.960 %
cubic, InAs stiffness in dot, total zz: 9.755 %
shift on doubling the angular mesh: 1.1e-13 %
free surface above dot centre: 30.0 nm
its extra strain xx at centre: -0.0064 %
its extra strain zz at centre: 0.0283 %
box half-edges: 8.06 8.06 2.01 nm
box, total zz at centre: 10.423 %
box, total zz at (5, 4, 0.8) nm: 9.159 %
indium fraction if intermixed: 0.70
total zz then (misfit linear in it): 6.577 %
expansion difference: 1.2e-06 1/K
cooling from growth: 470 K
thermal change of misfit: 0.056 %
misfit if referred to dot lattice: 6.542 %
PASS
```
